# Why source iteration for gray phonon transport stalls in thick slabs

## The result

In an unbounded uniform medium, one source iteration for the steady gray phonon Boltzmann equation multiplies an error wave of wavevector \(k\) by

\[
\lambda(x)=\frac{\arctan x}{x},\qquad x=k\Lambda ,
\]

where \(\Lambda\) is the phonon free path. Short waves disappear quickly. Long waves barely shrink, because \(\lambda\approx1-x^2/3\) for \(x\ll1\). A slab of thickness \(L\gg\Lambda\) between absorbing walls admits waves as long as \(x\approx\pi\Lambda/L\), so the number of iterations grows as \((L/\Lambda)^2\). The iteration still converges; "stalls" means that it does so very slowly.

## The iteration and its error

Let \(T(\mathbf r,\hat{\mathbf s})\) be the temperature rise equivalent to the phonon energy moving along \(\hat{\mathbf s}\). For small temperature differences, one speed \(v\) and one relaxation time \(\Lambda/v\), the steady equation is

\[
\Lambda\,\hat{\mathbf s}\cdot\nabla T=T_0(\mathbf r)-T,\qquad T_0=\langle T\rangle .
\]

The brackets denote the average over directions. The second equation is energy conservation: scattering emits as much energy as it absorbs.

Source iteration holds \(T_0\) at its current value \(T_n\), solves the first equation for every direction, and takes the average as \(T_{n+1}\). Let \(T_*\) be the converged temperature and \(e_n=T_*-T_n\) the error. Subtracting the iterated equation from the converged one removes the wall temperatures and any fixed heat source. The directional error \(\varepsilon\) therefore obeys

\[
\Lambda\,\hat{\mathbf s}\cdot\nabla\varepsilon=e_n-\varepsilon,\qquad e_{n+1}=\langle\varepsilon\rangle .
\]

Now look backwards along a ray. Let \(u\) be the distance in free paths and \(g(u)=\varepsilon(\mathbf r-\Lambda u\hat{\mathbf s},\hat{\mathbf s})\). The chain rule gives

\[
\frac{dg}{du}=-\Lambda\,\hat{\mathbf s}\cdot\nabla\varepsilon=g-e_n
\quad\Longrightarrow\quad
\frac{d}{du}\left(e^{-u}g\right)=-e^{-u}e_n .
\]

Integrate from \(0\) to \(\infty\). For a bounded error the upper limit contributes nothing, and

\[
e_{n+1}(\mathbf r)=\left\langle\int_0^\infty e^{-u}\,e_n(\mathbf r-\Lambda u\hat{\mathbf s})\,du\right\rangle .
\]

One iteration thus moves the error by one free flight, with exponentially distributed length and random direction.

Insert \(e_n=a_ne^{ikz}\), with \(z\) along the wavevector and \(\mu\) the direction cosine to \(z\):

\[
\frac{a_{n+1}}{a_n}
=\frac12\int_{-1}^{1}d\mu\int_0^\infty e^{-u(1+ix\mu)}du
=\frac12\int_{-1}^{1}\frac{d\mu}{1+ix\mu}.
\]

Since \(1/(1+ix\mu)=(1-ix\mu)/(1+x^2\mu^2)\), the imaginary part is odd in \(\mu\) and integrates to zero. The even part gives

\[
\lambda(x)=\int_0^1\frac{d\mu}{1+x^2\mu^2}=\frac{\arctan x}{x}.
\]

## First contribution: the wavelength

For small \(x\), \(\arctan x=x-x^3/3+x^5/5-\dots\), so

\[
\lambda=1-\frac{x^2}{3}+\frac{x^4}{5}-\dots
\]

For large \(x\), \(\arctan x=\pi/2-1/x+\dots\), so \(\lambda\approx\pi/(2x)\). The factor is 0.147 at \(x=10\), 0.785 at \(x=1\) and 0.9967 at \(x=0.1\). A flight much longer than the wavelength mixes crests with troughs and cancels them. A flight much shorter than the wavelength replaces the error by nearly the same value.

The coefficient \(1/3\) can be traced to the flight. Its displacement along \(z\) is \(\Lambda u\mu\), with \(\langle u^2\rangle=\int_0^\infty u^2e^{-u}du=2\) and \(\langle\mu^2\rangle=1/3\). The variance is therefore \(2\Lambda^2/3\). Expanding the wave to second order in the displacement gives a loss of \(\tfrac12k^2(2\Lambda^2/3)=x^2/3\).

Successive flights are independent, so their variances add. After \(n\) iterations a local disturbance has spread along \(z\) by a root-mean-square distance

\[
\Lambda\sqrt{2n/3}.
\]

To spread over a distance \(L\) takes of order \((L/\Lambda)^2\) iterations. This is the physical cause of the stall: information about the walls reaches the interior by a random walk.

## Second contribution: the walls

Black isothermal walls emit at fixed temperature and absorb everything that arrives. They send no error into the slab. The slowest error mode is then nearly a half sine wave, but it does not vanish at the walls themselves, because outgoing phonons still carry error there.

A simple estimate uses the nearly isotropic form \(\varepsilon\approx e-\mu\Lambda e'\), where the prime means \(d/dz\). At the left wall, require that the incoming energy flow vanish:

\[
\int_0^1\mu\,(e-\mu\Lambda e')\,d\mu=\frac e2-\frac{\Lambda e'}3=0
\quad\Longrightarrow\quad e=\tfrac23\Lambda e' .
\]

The interior profile thus extrapolates to zero at a distance \(z_0\Lambda\) outside the wall, with \(z_0\approx2/3\). A numerical solution of the steady slab problem gives \(z_0=0.711\), read from the straight interior part of its temperature profile. The last digit reflects the 600-cell mesh: finer cells bring the value down to the exact 0.7104. The same value serves the slowest mode of a thick slab, because that mode changes little in one iteration and so nearly satisfies the steady equation near the wall.

With zeros at \(-z_0\Lambda\) and \(L+z_0\Lambda\),

\[
k=\frac{\pi}{L+2z_0\Lambda},\qquad
1-\rho\approx\frac{\pi^2}{3\,(L/\Lambda+2z_0)^2},
\]

where \(\rho\) is the largest factor per iteration. One decade of error costs \(N_{10}=\ln10/(-\ln\rho)\) iterations.

To see where this holds, the slab was divided into cells with constant source, and the Boltzmann equation was integrated along 16 directions per hemisphere. The largest eigenvalue of the resulting iteration matrix compares with the arctangent law as follows.

| \(L/\Lambda\) | Eigenvalue | Arctangent law |
|---:|---:|---:|
| 1 | 0.619 | 0.705 |
| 10 | 0.9757 | 0.9759 |
| 100 | 0.99968 | 0.99968 |

The law fails for \(L=\Lambda\), where there is no interior region separate from the walls. Convergence is fast there: \(N_{10}\) is about 5, against about 7200 at \(L=100\Lambda\).

## A film of 100 nm

Take a film of solid LiF near 300 K. It is an insulator, so phonons carry its heat. Rough typical inputs are conductivity \(\kappa=14\) W/(m K), sound speed \(v=5000\) m/s and a cubic lattice constant near 0.40 nm, entered in the calculation as 0.403 nm. With eight atoms per cubic cell and atomic density \(n_a\), the Debye temperature \(\theta=(\hbar v/k_B)(6\pi^2n_a)^{1/3}\) is 739 K. The Debye heat capacity at 300 K is then \(C=3.81\) MJ/(m³ K).

The heat flux is \(q=Cv\langle\mu T\rangle\). Inserting \(T\approx T_0-\mu\Lambda T_0'\) gives \(q=-(Cv\Lambda/3)T_0'\), hence \(\kappa=Cv\Lambda/3\) and

\[
\Lambda=\frac{3\kappa}{Cv}
=\frac{3(14)}{(3.81\times10^6)(5000)}\ \text{m}=2.2\ \text{nm}.
\]

Thus \(L/\Lambda=45.3\), and

\[
x=\frac{\pi}{45.3+2(0.711)}=0.0672,\qquad
1-\rho\approx\frac{x^2}{3}=0.00151 .
\]

The eigenvalue of the 600-cell matrix is 0.9985, which gives \(N_{10}=1530\). Wavelength sets the scale of this count. The wall extrapolation raises it by a factor \((46.7/45.3)^2\), or about 6 percent. The next term of the series changes \(1-\rho\) by a relative \(3x^2/5\), about 0.3 percent.

## Third contribution: the starting guess and the stopping rule

Let the walls differ by \(\Delta T=10\) K, and start with the whole film at the cold-wall temperature. Neglecting the wall extrapolation, the initial error is \(\Delta T(1-z/L)\). Its first sine amplitude is

\[
A=\frac{2\Delta T}{L}\int_0^L\left(1-\frac zL\right)\sin\frac{\pi z}{L}\,dz
=\frac{2\Delta T}{L}\,\frac L\pi=6.37\ \text{K}.
\]

The integral follows by parts: the boundary term is \(L/\pi\), and the remaining integral of the cosine vanishes.

After 100 iterations the random walk has covered \(\sqrt{200/3}=8.2\) free paths, while the centre lies 22.7 free paths from the hot wall. The computed midplane has risen by only 0.050 K (0.049 K in the cell just beyond it), against a converged rise of 5.000 K.

Suppose the iteration stops when the largest change in one step falls below 0.001 K. Once the slowest mode dominates, \(e_{n+1}=\rho e_n\), and the last change is

\[
d=e_n-e_{n+1}=\left(\frac1\rho-1\right)e_{n+1}
\quad\Longrightarrow\quad
e_{n+1}=\frac{\rho}{1-\rho}\,d .
\]

The multiplier is about 660 here. The rule stops the calculation at iteration 1502 with a true error of 0.66 K, or 6.6 percent of the imposed difference. Bringing the error itself below 0.001 K takes 5820 iterations. The estimate \(\ln(A/0.001\ \text{K})/(-\ln\rho)\), with \(\rho\) from the arctangent law, gives 5829. These counts belong to the 600-cell mesh. With four times as many cells, \(N_{10}\) becomes 1532, the stop comes at 1503 and the 5820 becomes 5827, so most of the gap to the estimate is mesh error.

The flux reveals the false convergence. Averaging the iterated equation over directions and using \(q=Cv\langle\mu T\rangle\) gives

\[
\frac{dq}{dz}=\frac{Cv}{\Lambda}\,(T_n-T_{n+1}).
\]

The tiny temperature change is multiplied by a large scattering rate and summed over the film. At the false stop, 1642 MW/m² enters at the hot wall and 1078 MW/m² leaves at the cold wall. The converged value is 1359 MW/m² at both. All three fluxes fall by about 2 MW/m² on a finer mesh. Each wall flux is wrong by about 21 percent of that value, although the temperature changes by less than 0.001 K per step.

## Removing the long waves

If slow diffusion of long waves is the cause, treating that part separately should remove the stall. After a sweep, let \(d=T_{n+1}-T_n=e_n-e_{n+1}\), and add a correction \(f\) that solves

\[
-\frac{\Lambda^2}{3}f''=d .
\]

This is the long-wave form of the remaining error problem. In that limit the sweep removes a fraction \(x^2/3\) of the error, so the error equals the change divided by \(x^2/3\). For one Fourier mode, \(d=(1-\lambda)e_n\) and \(f=3(1-\lambda)e_n/x^2\). The new factor is

\[
\lambda-\frac{3(1-\lambda)}{x^2}
=\left(1-\frac{x^2}{3}\right)-\left(1-\frac{3x^2}{5}\right)+\dots
=\frac{4x^2}{15}+\dots
\]

Long waves now vanish quickly, as short waves already did. Numerical maximization over \(x\) gives a largest factor of 0.225, at \(x=2.53\). For the film, with \(f\) extrapolating to zero at \(z_0\Lambda\) outside each wall, the largest factor is 0.222 with 600 cells and 0.224 with 1200, approaching the unbounded-medium value. A decade then costs about 1.5 iterations instead of 1530, each with an added diffusion solve. This holds for cells much thinner than a free path, here about 0.08. On coarse cells the same simple diffusion stencil overcorrects: the worst factor is about \(-0.76\) for cells of 2 free paths and about \(-2.6\) for cells of 4.5, where the iteration diverges.

## Fourth contribution: a spread of free paths

Real phonons have many free paths \(\Lambda_i\). With a common speed, energy conservation weights each group by its heat capacity times its scattering rate, \(w_i\propto C_i/\Lambda_i\), so

\[
\lambda=\sum_iw_i\,\frac{\arctan(k\Lambda_i)}{k\Lambda_i}.
\]

When every \(k\Lambda_i\) is small,

\[
1-\lambda\approx\frac{k^2}{3}\,\frac{\sum_iC_i\Lambda_i}{\sum_iC_i/\Lambda_i}
=\frac{k^2}{3}\,\frac{\overline{\Lambda}}{\overline{1/\Lambda}},
\]

where bars are averages weighted by heat capacity. At equal conductivity the gray free path is \(\overline\Lambda\). The gray model therefore converges faster by the factor \(\overline\Lambda\;\overline{1/\Lambda}\), which is at least one by the Cauchy–Schwarz inequality.

For free paths varying as the inverse square of frequency and Debye heat-capacity weights, quadrature of the full arctangent average at the film's \(k\) gives a slowdown of 2.3. This uses the unbounded-medium factor with conductivity and \(k\) held fixed; it is not a spectral solution of the slab.

## Fifth contribution: resistive contacts

A contact of conductance \(G\) has extrapolation length \(\ell=\kappa/G\). For a rough \(G=100\) MW/(m² K), \(\ell=140\) nm, longer than the film. The slowest error is then a shallow cosine about the midplane. At each wall its value equals \(\ell\) times its slope, which gives, with \(p=kL/2\),

\[
p\tan p=\frac{L}{2\ell}=0.357,\qquad p\approx0.564 .
\]

For black walls \(kL=0.06721\times45.32=3.046\); here \(kL=1.129\). The slowdown is \((3.046/1.129)^2\approx7.3\), or about 11,000 iterations per decade. The matrix with diffusely reflecting walls, adjusted to the same \(\ell\), also gives 7.3 when reflections at each wall are completed within the iteration.

## The model beside a real film

At \(G=100\) MW/(m² K), contact resistance changes the iteration count more than the other effects sized here. A much more conductive contact could matter less than the spread of free paths. With the rough contact conductance, the flux for 10 K is multiplied by \((L+2z_0\Lambda)/(L+2\ell)=103/380\), and so falls from about 1360 to 370 MW/m². Both values are far above a rough chip-average flux of 1 MW/m². The equation is linear, however, so scaling the temperature difference leaves \(N_{10}\) unchanged. If the free path varies as \(1/T\), then \(1/\Lambda^2\) differs by about \(2\Delta T/T=6.7\) percent between the walls, but the count is not a local quantity. In one dimension only the thickness in free paths, \(\int dz/\Lambda\), enters, and the slowest mode decays at one rate everywhere. For a fixed linear profile centred on 300 K the count is unchanged; for walls at 300 and 310 K it rises by about 3 percent. The thermal wavelength \(hv/(k_BT)=0.80\) nm is 0.36 of the gray free path, so a free path spans fewer than three such wavelengths and the particle picture is approximate. The Debye model also gives optical phonons the full sound speed; if they carry little heat, the acoustic phonons must have longer free paths than 2.2 nm. The slowdowns of 2.3 and 7.3 were each found with the other effect absent, and their product is not a prediction for both together.
